# Overlaps, phases and time-derivative couplings of Tamm-Dancoff pseudo-wavefunctions: verification in Python

```python
# Overlaps of TDA pseudo-wavefunctions at two geometries, phases, couplings, tracking.
# Psi_I = sum X_ia (Phi_ia^alpha +- Phi_ia^beta)/sqrt2, sum X^2=1; s = C^T S(R,R') C',
# a=s_oo, P=s_vo a^-1, Q=a^-1 s_ov, W=s_vv-s_vo a^-1 s_ov, u=sum X_ia P_ai, v=sum X'_jb Q_jb
# O_00=det(a)^2, O_I0=sqrt2 O_00 u, O_0J=sqrt2 O_00 v,
# O_IJ=O_00[sum X_ia a^-1_ji W_ab X'_jb + 2 u v] (triplet: no uv term).
# U=polar factor of O; T=<I|d/dt J>=log(U)/dt+O(dt^2); at a trivial crossing T=+-pi/(2dt)
# in energy order and 0 after tracking. Hartree atomic units.
import itertools, numpy as np
from scipy.linalg import schur, expm
from scipy.optimize import linear_sum_assignment, brentq
from scipy.integrate import quad, solve_ivp
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, dft, tdscf
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]; FS = pc['atomic unit of time'][0]*1e15
rng = np.random.default_rng(1); r2 = np.sqrt(2.0); NS = 4
fmt = lambda x, f='%.5f': ' '.join(f % y for y in x)

def overlap(s, X1, X2, no, singlet=True):
    a = s[:no, :no]; ai = np.linalg.inv(a); d = np.linalg.det(a)**2
    P = s[no:, :no] @ ai; Q = ai @ s[:no, no:]; W = s[no:, no:] - s[no:, :no] @ Q
    u = np.einsum('Iia,ai->I', X1, P); v = np.einsum('Jjb,jb->J', X2, Q)
    core = np.einsum('Iia,ji,ab,Jjb->IJ', X1, ai, W, X2, optimize=True)
    if not singlet: return d*core
    O = np.empty((len(X1)+1, len(X2)+1)); O[0, 0] = 1
    O[1:, 0] = r2*u; O[0, 1:] = r2*v; O[1:, 1:] = core + 2*np.outer(u, v)
    return d*O
def polar(O):
    y, _, zt = np.linalg.svd(O); return y @ zt
def logu(U):
    t, z = schur(U, output='complex')
    return z @ np.diag(1j*np.angle(np.diag(t))) @ z.conj().T
def lognorm(U): return np.sum(np.angle(np.linalg.eigvals(U))**2)
def track(O):
    U = polar(O); r, c = linear_sum_assignment(-U**2); return c, np.sign(U[r, c])
def min_log_signs(U):
    sets = [np.array(g) for g in itertools.product([1., -1.], repeat=len(U))]
    return min((g for g in sets if np.linalg.det(U*g) > 0), key=lambda g: lognorm(U*g))
def mo_ovlp(p, q): return p['C'].T @ gto.intor_cross('int1e_ovlp', p['mol'], q['mol']) @ q['C']
def state_ovlp(p, q): return overlap(mo_ovlp(p, q), p['X'], q['X'], 5)

# first-quantised test: LiH, antisymmetrised four-electron tensors in the AO basis
lih = [gto.M(atom=[('Li', (0, 0, 0)), ('H', h)], unit='Bohr', basis='sto-3g', verbose=0)
       for h in [(0, 0, 3.0), (0.5, 0.3, 3.3)]]
Cl = [scf.RHF(m).run().mo_coeff for m in lih]
Xl = [rng.normal(size=(2, 2, 4)) for _ in lih]
Xl = [x/np.linalg.norm(x, axis=(1, 2), keepdims=True) for x in Xl]
def slater(orbs):
    base = np.einsum('p,q,r,s->pqrs', *orbs)
    return sum(round(np.linalg.det(np.eye(4)[list(p)]))*base.transpose(p)
               for p in itertools.permutations(range(4)))/np.sqrt(24)
def tensors(C, X, sg):
    so = np.kron(np.eye(2), C); ref = [0, 1, 6, 7]; out = [slater([so[:, k] for k in ref])]
    for x in X:
        psi = 0
        for i in range(2):
            for a in range(4):
                for sp, f in ((0, 1), (1, sg)):
                    o = list(ref); o[i+2*sp] = 2+a+6*sp
                    psi = psi + f*x[i, a]/r2*slater([so[:, k] for k in o])
        out.append(psi)
    return out
Sl = gto.intor_cross('int1e_ovlp', *lih); S2 = np.kron(np.eye(2), Sl); e1 = 0
for sg in (1, -1):
    kets = tensors(Cl[1], Xl[1], sg)
    for _ in range(4): kets = [np.tensordot(k, S2, axes=(0, 1)) for k in kets]
    ref = np.array([[np.sum(b*k) for k in kets] for b in tensors(Cl[0], Xl[0], sg)])
    f = overlap(Cl[0].T @ Sl @ Cl[1], Xl[0], Xl[1], 2, sg == 1)
    e1 = max(e1, abs(f - (ref if sg == 1 else ref[1:, 1:])).max())
assert e1 < 1e-12 and abs(ref[1:, 1:]).max() > 1e-2
print('LiH tensor vs formula, max error: %.1e' % e1)

# water, TDA-PBE0/6-31G, molecule in the yz plane; a test of the algorithm only: excitation
# energies, couplings and the crossing angle in (b) change strongly with a larger basis
# (A1/A2 crossing near 115 deg in cc-pVDZ and 124 deg in aug-cc-pVDZ)
def water(xyz): return gto.M(atom=list(zip('OHH', map(tuple, xyz))), unit='Bohr', basis='6-31g', verbose=0)
def geom(ra, rb, deg):
    h = np.radians(deg)/2
    return np.array([[0, 0, 0], [0, ra*np.sin(h), ra*np.cos(h)], [0, -rb*np.sin(h), rb*np.cos(h)]])
last = [None]
def solve(xyz):
    mol = water(xyz); mf = dft.RKS(mol); mf.xc = 'pbe0'; mf.chkfile = None
    mf.grids.atom_grid = (40, 110); mf.grids.prune = None; mf.small_rho_cutoff = 0
    mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-8; mf.max_cycle = 100
    mf.kernel(dm0=last[0]); assert mf.converged; last[0] = mf.make_rdm1()
    C, e, ni = mf.mo_coeff, mf.mo_energy, mf._numint; o, v = slice(0, 5), slice(5, 13)
    g = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), C, C, C, C, optimize=True)
    A = 2*g[o, v, o, v] - ni.hybrid_coeff(mf.xc)*g[o, o, v, v].transpose(0, 2, 1, 3)
    A = A.reshape(40, 40) + np.diag((e[None, v] - e[o, None]).ravel())
    mo = ni.eval_ao(mol, mf.grids.coords, deriv=1) @ C
    rho = 4*np.einsum('xri,ri->xr', mo[:, :, o], mo[0][:, o]); rho[0] /= 2
    fxc = ni.eval_xc_eff(mf.xc, rho, deriv=2, xctype='GGA')[2]*mf.grids.weights
    pr = mo[:, :, o, None]*mo[0][None, :, None, v]
    pr[1:] += mo[0][None, :, o, None]*mo[1:, :, None, v]
    pr = pr.reshape(4, -1, 40)
    A += 2*np.einsum('xyr,xrn->yrn', fxc, pr).reshape(-1, 40).T @ pr.reshape(-1, 40)
    w, x = np.linalg.eigh(A)
    return dict(mol=mol, mf=mf, C=C, A=A, w=w[:NS], X=x[:, :NS].T.reshape(NS, 5, 8))

x0 = geom(1.80, 1.90, 95.0); h = 10.0
vel = np.array([[0, 1e-4, -1e-4], [0, 1.5e-3, -1e-3], [0, 0.5e-3, 1.5e-3]])
pt = {k: solve(x0 + k*h*vel) for k in (0, 1, 2, -1, -2)}; c0 = pt[0]
zz = rng.normal(size=(2, 40))
assert abs(np.asarray(tdscf.TDA(c0['mf']).gen_vind()[0](zz)).reshape(2, 40) - zz @ c0['A']).max() < 1e-6
print('(a) r1,r2 = 1.80,1.90 bohr, angle 95 deg; dt = %.0f au = %.4f fs' % (2*h, 2*h*FS))
print('velocities (y,z) of O,H,H [bohr/au]:', fmt(vel[:, 1:].ravel(), '%.1e'))
print('omega S1..S4 [Eh]:', fmt(c0['w'])); print('omega S1..S4 [eV]:', fmt(c0['w']*EV, '%.3f'))

# explicit spin-orbital determinants
p, q = pt[-2], pt[2]; s = mo_ovlp(p, q); so = np.kron(np.eye(2), s)
ref = list(range(5)) + list(range(13, 18)); dets = [ref]
for sp in (0, 1):
    for i in range(5):
        for a in range(8):
            o = list(ref); o[i+5*sp] = 5+a+13*sp; dets.append(o)
D = np.array([[np.linalg.det(so[np.ix_(b, k)]) for k in dets] for b in dets])
def civ(X, sg):
    c = np.zeros((NS+1, 81)); c[0, 0] = 1
    c[1:, 1:41] = X.reshape(NS, 40)/r2; c[1:, 41:] = sg*c[1:, 1:41]; return c
e2 = max(abs(civ(p['X'], 1) @ D @ civ(q['X'], 1).T - state_ovlp(p, q)).max(),
         abs((civ(p['X'], -1) @ D @ civ(q['X'], -1).T)[1:, 1:] - overlap(s, p['X'], q['X'], 5, False)).max())
assert e2 < 1e-12
Qo = np.linalg.qr(rng.normal(size=(5, 5)))[0]; Qv = np.linalg.qr(rng.normal(size=(8, 8)))[0]
Qo[:, 0] *= -np.sign(np.linalg.det(Qo))
qg = dict(q, C=np.hstack([q['C'][:, :5] @ Qo, q['C'][:, 5:] @ Qv]), X=Qo.T @ q['X'] @ Qv)
e3 = abs(state_ovlp(p, qg) - state_ovlp(p, q)).max(); assert e3 < 1e-12
print('explicit determinants (%d), max error: %.1e; gauge error: %.1e' % (D.size, e2, e3))

# reference coupling: derivative integrals and five-point derivatives in a smooth gauge
S0 = c0['mol'].intor('int1e_ovlp'); ip = c0['mol'].intor('int1e_ipovlp')
atom_of = [l[0] for l in c0['mol'].ao_labels(fmt=False)]
def gauge(pk):
    M = c0['C'].T @ S0 @ pk['C']; qo, qv = polar(M[:5, :5]).T, polar(M[5:, 5:]).T
    K = np.kron(qo, qv)
    return np.hstack([pk['C'][:, :5] @ qo, pk['C'][:, 5:] @ qv]), K.T @ pk['A'] @ K
G = {k: gauge(pt[k]) for k in (1, 2, -1, -2)}
d5 = lambda n: (8*(G[1][n] - G[-1][n]) - (G[2][n] - G[-2][n]))/(12*h)
def first_order(v, Cdot, Adot):
    C, X, w = c0['C'], c0['X'], c0['w']
    t = C.T @ S0 @ Cdot - C.T @ np.einsum('xnm,nx->mn', ip, v[atom_of]) @ C
    assert abs(t + t.T).max() < 1e-4*abs(t).max()
    Xf = X.reshape(NS, 40); gap = w[None, :] - w[:, None] + np.eye(NS)
    amp = (Xf @ Adot @ Xf.T)/gap*(1 - np.eye(NS))
    orb = np.einsum('Iia,ab,Jib->IJ', X, t[5:, 5:], X) - np.einsum('Iia,ji,Jja->IJ', X, t[:5, :5], X)
    T = np.zeros((NS+1, NS+1)); T[1:, 1:] = amp + orb
    T[0, 1:] = r2*np.einsum('Jia,ia->J', X, t[:5, 5:]); T[1:, 0] = -T[0, 1:]
    return T, amp, orb
Tref, amp, orb = first_order(vel, d5(0), d5(1))
def aligned(k):
    (c1, g1), (c2, g2) = (track(state_ovlp(c0, pt[j])) for j in (-k, k))
    return state_ovlp(pt[-k], pt[k])[np.ix_(c1, c2)]*np.outer(g1, g2)
O1, O2 = aligned(1), aligned(2)
L1 = logu(polar(O1)); assert abs(L1.imag).max() < 1e-12 and abs(expm(L1.real) - polar(O1)).max() < 1e-12
T1, T2 = L1.real/(2*h), logu(polar(O2)).real/(4*h); TH = (O1 - O1.T)/(4*h)
rel = lambda T: np.linalg.norm(T - Tref)/np.linalg.norm(Tref)
assert rel(T1) < 1e-2 and 3.3 < rel(T2)/rel(T1) < 4.7 and rel((4*T1 - T2)/3) < 3e-4 and rel(TH) < 2e-2
print('det a: %.6f, O_00: %.6f' % (abs(np.linalg.det(mo_ovlp(pt[-1], pt[1])[:5, :5])), O1[0, 0]))
print('diag O (dt=20):', fmt(np.diag(O1), '%.6f'))
print('smallest singular value of O: %.6f' % np.linalg.svd(O1)[1].min())
for (i, j) in ((0, 3), (0, 4), (1, 2), (3, 4)):
    print('T_%d%d [1/au] ref %.5e log20 %.5e log40 %.5e diff20 %.5e' % (i, j, Tref[i, j], T1[i, j], T2[i, j], TH[i, j]))
print('T_34 amplitude, orbital parts [1/au]: %.5e %.5e' % (amp[2, 3], orb[2, 3]))
print('T_34 ref [1/fs]: %.5f' % (Tref[3, 4]/FS))
print('rel. error log20 %.2e log40 %.2e ratio %.3f' % (rel(T1), rel(T2), rel(T2)/rel(T1)))
print('rel. error extrapolated %.1e, diff20 %.2e' % (rel((4*T1 - T2)/3), rel(TH)))
for _ in range(20):   # scrambled order and signs are undone; both sign rules agree here
    pm = rng.permutation(NS+1); sg = rng.choice([-1., 1.], NS+1); Os = O1[:, pm]*sg
    c, g = track(Os); assert abs(Os[:, c]*g - O1).max() < 1e-14
    assert np.all(min_log_signs(polar(O1*sg)) == sg)
vz = np.tile([0, 0, 1e-3], (3, 1))
Tt = first_order(vz, 0*S0, 0*c0['A'])[0]
Tl = logu(polar(state_ovlp(dict(c0, mol=water(x0 - vz/2)), dict(c0, mol=water(x0 + vz/2))))).real
assert np.linalg.norm(Tl - Tt) < 1e-3*np.linalg.norm(Tt) and abs(Tt[0, 3]) > 1e-5
print('translation v_z=1e-3, dt=1: T_03 analytic %.5e log %.5e [1/au]' % (Tt[0, 3], Tl[0, 3]))

# assignment: Hungarian and the 1/2 rule against all permutations
nhalf = 0
for _ in range(300):
    K = rng.normal(size=(4, 4))*0.35; U = expm(K - K.T)[:, rng.permutation(4)]
    best = max(itertools.permutations(range(4)), key=lambda m: (U[range(4), m]**2).sum())
    assert tuple(track(U)[0]) == best
    if (U**2).max(1).min() > 0.5:
        nhalf += 1; assert tuple((U**2).argmax(1)) == best
assert 0 < nhalf < 300
print('assignment trials 300, with all row maxima U^2>1/2: %d' % nhalf)

# trivial crossing, labels from reflection characters
def labels(pk):
    m = pk['mol']; lab = m.ao_labels(fmt=False); ch = []; sl = m.aoslice_by_atom()[:, 2:]
    for ax in 'xy':
        R = np.diag([-1. if l[3] == ax else 1. for l in lab])
        if ax == 'y':
            idx = list(range(*sl[0])) + list(range(*sl[2])) + list(range(*sl[1])); R = R[:, idx]
        r = pk['C'].T @ m.intor('int1e_ovlp') @ R @ pk['C']
        ch.append(np.einsum('Iia,ij,ab,Ijb->I', pk['X'], r[:5, :5], r[5:, 5:], pk['X']))
    assert abs(abs(np.array(ch)) - 1).max() < 1e-6
    nm = {(1, 1): 'A1', (1, -1): 'B2', (-1, 1): 'B1', (-1, -1): 'A2'}
    return ['X'] + [nm[(int(round(a)), int(round(b)))] for a, b in zip(*ch)]
def split(deg):
    pk = solve(geom(1.8, 1.8, deg)); l = labels(pk)[1:]
    return pk['w'][l.index('A1')] - pk['w'][l.index('A2')]
thc = brentq(split, 90.0, 125.0, xtol=0.05); th0 = np.floor(thc - 0.5); dt = 20.0
pa, pb = solve(geom(1.8, 1.8, th0)), solve(geom(1.8, 1.8, th0 + 2)); la, lb = labels(pa), labels(pb)
print('(b) r=1.80 bohr, crossing at %.1f deg, step %.0f -> %.0f deg, dt=%.0f au' % (thc, th0, th0+2, dt))
print('start', la[1:], '[Eh]', fmt(pa['w'])); print('end  ', lb[1:], '[Eh]', fmt(pb['w']))
i, j = la.index('A2'), la.index('A1'); assert lb[i] == 'A1' and lb[j] == 'A2'
O = state_ovlp(pa, pb); O = O*min_log_signs(polar(O)); U = polar(O)
for row in O: print('O row:', fmt(row, '%9.6f'))
assert max(abs(O[i, i]), abs(O[j, j])) < 1e-8
L = logu(U); assert abs(L.imag).max() < 1e-10; L = L.real
assert abs(abs(L[i, j]) - np.pi/2) < 1e-2
g = np.ones(NS+1); g[i] = -1; Lbad = logu(U*g)
assert abs(np.linalg.eigvals(U*g) + 1).min() < 1e-8 and abs(Lbad.imag).max() > 0.5
g[j] = -1; assert abs(lognorm(U*g) - lognorm(U)) < 1e-7 and abs(logu(U*g).real[i, j] + L[i, j]) < 1e-7
H = (O - O.T)/2; pl, ph = expm(-L)[j, i]**2, expm(-H)[j, i]**2
assert pl > 0.9999 and abs(ph - np.sin(1)**2) < 1e-2
c, g = track(O); Ut = U[:, c]*g; Lt = logu(Ut).real
assert [lb[k] for k in c] == la and abs(Lt[i, j]) < 1e-8 and np.linalg.det(Ut) > 0
print('|O_ii|,|O_jj| of the pair: %.0e %.0e; sigma_min %.6f' % (abs(O[i, i]), abs(O[j, j]), np.linalg.svd(O)[1].min()))
print('|T| pair [1/au]: log %.6f, pi/(2dt) %.6f, diff %.6f, 1/dt %.6f' % (abs(L[i, j])/dt, np.pi/2/dt, abs(H[i, j])/dt, 1/dt))
print('|T| pair log [1/fs]: %.4f' % (abs(L[i, j])/dt/FS))
print('population moved: log %.6f, diff %.6f, sin^2(1) %.6f' % (pl, ph, np.sin(1)**2))
print('tracked permutation', [int(k) for k in c], 'min U^2 %.6f' % (np.diag(Ut)**2).min())
print('tracked |T| pair %.0e, |T(S0,A1)| %.5e [1/au]' % (abs(Lt[i, j])/dt, abs(Lt[0, j])/dt))

# two-state model
k, t0, t1 = 1e-4, -6.0, 14.0; sz = np.diag([1., -1.]); J = np.array([[0, 1.], [1., 0]])
print('(c) k=%.0e Eh/au, step %.0f -> %.0f au' % (k, t0, t1))
run = lambda M, y: solve_ivp(lambda t, c: M(t) @ c, (t0, t1), y.astype(complex), rtol=1e-10, atol=1e-12).y[:, -1]
for V in (1e-3, 1e-4, 1e-6):
    Hm = lambda t: k*t*sz + V*J
    def Tabs(t):
        e, y = np.linalg.eigh(Hm(t)); return abs(y[:, 0] @ (k*sz) @ y[:, 1])/(e[1] - e[0])
    pts = [f*V/k for f in (-100, -10, -1, 0, 1, 10, 100) if t0 < f*V/k < t1]
    ang = quad(Tabs, t0, t1, points=pts, limit=400, epsabs=1e-11)[0]
    (ea, ya), (eb, yb) = np.linalg.eigh(Hm(t0)), np.linalg.eigh(Hm(t1))
    U = ya.T @ yb; U = U*min_log_signs(U); L = logu(U).real; H = (U - U.T)/2
    tm = (t0 + t1)/2
    assert abs(abs(L[0, 1]) - ang) < 1e-8 and abs(abs(H[0, 1]) - np.sin(ang)) < 1e-8
    assert abs(Tabs(tm) - k*V/(2*(k*k*tm*tm + V*V))) < 1e-10
    E = lambda t: np.diag(ea + (eb - ea)*(t - t0)/dt)
    pe = abs(yb[:, 1] @ run(lambda t: -1j*Hm(t), ya[:, 0]))**2
    pl, ph = (abs(run(lambda t: -1j*E(t) - M/dt, np.array([1., 0]))[1])**2 for M in (L, H))
    assert abs(pl - pe) < 2e-3
    print('V=%.0e Eh: angle quad %.6f log %.6f diff %.6f midpoint*dt %.6f rad' % (V, ang, abs(L[0, 1]), abs(H[0, 1]), Tabs(tm)*dt))
    print('   upper population exact %.6f log %.6f diff %.6f' % (pe, pl, ph))
assert abs(ang - np.pi/2) < 2e-3 and pe > 0.9999 and abs(ph - np.sin(1)**2) < 2e-3 and Tabs(tm)*dt < 0.01
print('tests ok')
```

Output:

```
LiH tensor vs formula, max error: 3.3e-16
(a) r1,r2 = 1.80,1.90 bohr, angle 95 deg; dt = 20 au = 0.4838 fs
velocities (y,z) of O,H,H [bohr/au]: 1.0e-04 -1.0e-04 1.5e-03 -1.0e-03 5.0e-04 1.5e-03
omega S1..S4 [Eh]: 0.28974 0.36852 0.39276 0.47863
omega S1..S4 [eV]: 7.884 10.028 10.688 13.024
explicit determinants (6561), max error: 3.3e-16; gauge error: 8.9e-16
det a: 0.999729, O_00: 0.999458
diag O (dt=20): 0.999458 0.999388 0.999160 0.999245 0.999049
smallest singular value of O: 0.999006
T_03 [1/au] ref 2.49116e-04 log20 2.49126e-04 log40 2.49156e-04 diff20 2.48946e-04
T_04 [1/au] ref -2.85687e-04 log20 -2.85636e-04 log40 -2.85483e-04 diff20 -2.85409e-04
T_12 [1/au] ref -2.55664e-04 log20 -2.55595e-04 log40 -2.55388e-04 diff20 -2.55412e-04
T_34 [1/au] ref 3.25303e-04 log20 3.25392e-04 log40 3.25659e-04 diff20 3.25120e-04
T_34 amplitude, orbital parts [1/au]: 4.49429e-04 -1.24126e-04
T_34 ref [1/fs]: 0.01345
rel. error log20 2.21e-04 log40 8.84e-04 ratio 4.000
rel. error extrapolated 1.9e-07, diff20 8.03e-04
translation v_z=1e-3, dt=1: T_03 analytic 2.80974e-04 log 2.80972e-04 [1/au]
assignment trials 300, with all row maxima U^2>1/2: 107
(b) r=1.80 bohr, crossing at 105.1 deg, step 104 -> 106 deg, dt=20 au
start ['B1', 'A2', 'A1', 'B2'] [Eh] 0.30192 0.38041 0.38267 0.47269
end   ['B1', 'A1', 'A2', 'B2'] [Eh] 0.30192 0.37872 0.38048 0.46877
O row:  0.999783 -0.000000 -0.003371 -0.000000 -0.000000
O row:  0.000000  0.999609 -0.000000 -0.000000  0.000000
O row:  0.000000  0.000000  0.000000  0.999653 -0.000000
O row: -0.003433 -0.000000 -0.999589  0.000000  0.000000
O row:  0.000000 -0.000000  0.000000  0.000000  0.999562
|O_ii|,|O_jj| of the pair: 2e-14 2e-14; sigma_min 0.999562
|T| pair [1/au]: log 0.078540, pi/(2dt) 0.078540, diff 0.049981, 1/dt 0.050000
|T| pair log [1/fs]: 3.2469
population moved: log 1.000000, diff 0.707729, sin^2(1) 0.708073
tracked permutation [0, 1, 3, 2, 4] min U^2 0.999988
tracked |T| pair 8e-16, |T(S0,A1)| 1.70152e-04 [1/au]
(c) k=1e-04 Eh/au, step -6 -> 14 au
V=1e-03 Eh: angle quad 0.745483 log 0.745483 diff 0.678327 midpoint*dt 0.862069 rad
   upper population exact 0.460061 log 0.459994 diff 0.393632
V=1e-04 Eh: angle quad 1.452568 log 1.452568 diff 0.993019 midpoint*dt 0.588235 rad
   upper population exact 0.986086 log 0.985930 diff 0.701603
V=1e-06 Eh: angle quad 1.569606 log 1.569606 diff 0.999999 midpoint*dt 0.006250 rad
   upper population exact 0.999999 log 0.999837 diff 0.707971
tests ok
```
